# Choosing semiclassical or Numerov radial dipole integrals for Rydberg Stark calculations: a program that tests the result

```python
"""Semiclassical radial dipole integral between quantum-defect states.

Result under test (atomic units, outermost lobe of each function positive):
  R = int u r u' dr  ~  nu_c^5 (nu nu')^(-3/2) D(s, e, dl)
  D = (1/s) { J'_s(-se) - (1-e) sin(pi s)/pi
              + dl sqrt(1-e^2)/e [ sin(pi s)/(pi s) - J_s(-se) ] }
nu, nu' : effective quantum numbers n - defect;  s = nu' - nu;  dl = l' - l = +-1
nu_c    : mean quantum number, nu_c^3 = 2 nu^2 nu'^2 / (nu + nu')
e       : eccentricity sqrt(1 - max(l,l')^2 / nu_c^2)
J_s, J'_s : Anger function and its derivative with respect to the argument
The reference is inward Numerov integration of the Coulomb radial equation.
Scaled error means |R_semiclassical - R_Numerov| / nu_c^2.
Scaled and relative errors are thus differences between the two methods. For
noninteger nu the Numerov value itself depends on the inner cut: for nu = 30 to
30.5, l = 3->4, moving the cut from 10 to 8 bohr changes it by more than its
difference from the semiclassical value, so the rise with l in that series
does not show that the semiclassical formula gets worse.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln

GL_X, GL_W = np.polynomial.legendre.leggauss(300)
THETA = 0.5 * np.pi * (GL_X + 1.0)
WEIGHT = 0.5 * GL_W              # includes the factor 1/pi of the definition
STEP = 0.01                      # Numerov step in x = sqrt(r)


def anger(s, z):
    """Anger function J_s(z) and dJ_s/dz by Gauss-Legendre quadrature."""
    phase = s * THETA - z * np.sin(THETA)
    return WEIGHT @ np.cos(phase), WEIGHT @ (np.sin(THETA) * np.sin(phase))


def scaled_integral(s, e, dl):
    if abs(s) < 1e-7:
        return 1.5 * e
    j, jp = anger(s, -s * e)
    sine = np.sin(np.pi * s) / np.pi
    return (jp - (1 - e) * sine
            + dl * np.sqrt(1 - e * e) / e * (sine / s - j)) / s


def mean_nu(nu1, nu2):
    return (2 * nu1**2 * nu2**2 / (nu1 + nu2)) ** (1 / 3)


def semiclassical(nu1, l1, nu2, l2, arithmetic=False):
    nc = 0.5 * (nu1 + nu2) if arithmetic else mean_nu(nu1, nu2)
    lmax = max(l1, l2)
    if abs(l1 - l2) != 1 or lmax >= nc:
        raise ValueError("need |l1-l2| = 1 and max(l1,l2) < nu_c")
    e = np.sqrt(1 - (lmax / nc) ** 2)
    factor = nc**2 if arithmetic else nc**5 / (nu1 * nu2) ** 1.5
    return factor * scaled_integral(nu2 - nu1, e, l2 - l1)


@lru_cache(maxsize=None)
def numerov(nu, l):
    """Normalized w(x) with u = sqrt(x) w, r = x^2, on x = STEP*(1,2,...)."""
    count = int(np.sqrt(2 * nu * (nu + 20)) / STEP)
    x = STEP * np.arange(1, count + 1)
    c = (2 * l + 0.5) * (2 * l + 1.5)
    q = c / x**2 - 8 + 4 * x**2 / nu**2
    barrier = ((q > 0) & (x**2 < 0.5 * nu * np.sqrt(c))).tolist()
    f = (1 - STEP**2 * q / 12).tolist()
    lowest = int(2 * np.sqrt(c / 12))    # keeps the Numerov factor positive
    w = [0.0] * count
    w[-1], w[-2] = 1e-30, 1.1e-30
    for i in range(count - 2, lowest, -1):
        new = ((12 - 10 * f[i]) * w[i] - f[i + 1] * w[i + 1]) / f[i - 1]
        if barrier[i - 1] and abs(new) > abs(w[i]):
            break                        # irregular part takes over: cut here
        w[i - 1] = new
    w = np.array(w)
    w /= np.max(np.abs(w))
    return w / np.sqrt(2 * STEP * np.sum(x**2 * w**2))


def numerov_integral(nu1, l1, nu2, l2, r_cut=0.0):
    a, b = numerov(nu1, l1), numerov(nu2, l2)
    xa = STEP * np.arange(1, len(a) + 1)
    xb = STEP * np.arange(1, len(b) + 1)
    if r_cut > 0:
        a, b = a * (xa**2 > r_cut), b * (xb**2 > r_cut)
        a = a / np.sqrt(2 * STEP * np.sum(xa**2 * a**2))
        b = b / np.sqrt(2 * STEP * np.sum(xb**2 * b**2))
    m = min(len(a), len(b))
    return 2 * STEP * np.sum(xa[:m] ** 4 * a[:m] * b[:m])


def compare(nu1, l1, nu2, l2):
    """Numerov value, semiclassical value, scaled error, relative error."""
    ref = numerov_integral(nu1, l1, nu2, l2)
    sc = semiclassical(nu1, l1, nu2, l2)
    return ref, sc, abs(sc - ref) / mean_nu(nu1, nu2) ** 2, abs(sc / ref - 1)


# Anger functions against the hypergeometric evaluation in mpmath
anger_dev = 0.0
for s, z in [(0.35, -0.3), (1.3, -1.2), (-0.65, 0.6), (4.7, -4.5)]:
    j, jp = anger(s, z)
    j_ref = float(mp.re(mp.angerj(s, z)))
    jp_ref = float(mp.re(mp.angerj(s - 1, z) - mp.angerj(s + 1, z))) / 2
    anger_dev = max(anger_dev, abs(j - j_ref), abs(jp - jp_ref))
assert anger_dev < 1e-10


# D against a Fourier integral along a numerically integrated Kepler orbit
def orbit_integral(s, e, dl):
    def rhs(t, v):
        r3 = np.hypot(v[0], v[1]) ** 3
        rate = (v[0] * np.cos(s * t) + dl * v[1] * np.sin(s * t)) / np.pi
        return [v[2], v[3], -v[0] / r3, -v[1] / r3, rate]
    start = [1 + e, 0.0, 0.0, np.sqrt(1 - e * e) / (1 + e), 0.0]
    sol = solve_ivp(rhs, (0, np.pi), start, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    return sol.y[4, -1]


orbit_dev = max(abs(orbit_integral(s, e, dl) - scaled_integral(s, e, dl))
                for s, e in [(0.0, 0.7), (0.35, 0.8), (-0.65, 0.8), (1.5, 0.5)]
                for dl in (1, -1))
assert orbit_dev < 1e-7


# Numerov against explicit hydrogen functions
def hydrogen_integral(n1, l1, n2, l2):
    r_max = 2.0 * max(n1, n2) * (max(n1, n2) + 20)
    r = 0.5 * r_max * (GL_X + 1)
    weight = 0.5 * r_max * GL_W
    functions = []
    for n, l in ((n1, l1), (n2, l2)):
        y = 2 * r / n
        u = (-1) ** (n - l - 1) * y ** (l + 1) * np.exp(-y / 2)
        u = u * eval_genlaguerre(n - l - 1, 2.0 * l + 1, y)
        functions.append(u / np.sqrt(weight @ u**2))
    return weight @ (functions[0] * r * functions[1])


numerov_dev = 0.0
for case in [(2, 0, 3, 1), (10, 1, 11, 2), (10, 5, 11, 4), (10, 0, 10, 1)]:
    exact = hydrogen_integral(*case)
    value = numerov_integral(*case)
    numerov_dev = max(numerov_dev, abs(value / exact - 1))
assert numerov_dev < 1e-5

print(f"Largest deviation, Anger quadrature vs mpmath: {anger_dev:.1e}")
print(f"Largest deviation, D vs orbit integration: {orbit_dev:.1e}")
print(f"Largest relative deviation, Numerov vs hydrogen: {numerov_dev:.1e}")

# Complete model atom with a short-range core, Sturmian basis
CORE_STRENGTH, CORE_DECAY = 2.0, 1.0     # extra potential -A exp(-k r)/r
LAM, SIZE = 0.12, 100
xg = STEP * np.arange(1, 5101)
rg = xg**2
wg = 2 * xg * STEP


def model_states(l):
    y = 2 * LAM * rg
    envelope = np.exp((l + 1) * np.log(y) - y / 2)
    basis = np.array([eval_genlaguerre(k, 2.0 * l + 1, y) * envelope
                      * np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * l + 2)))
                      for k in range(SIZE)])
    overlap = (basis * wg) @ basis.T
    core = -CORE_STRENGTH * np.exp(-CORE_DECAY * rg) / rg
    h = (np.diag(LAM * (np.arange(SIZE) + l + 1) - 1.0)
         - 0.5 * LAM**2 * overlap + (basis * (wg * core)) @ basis.T)
    energy, coeff = eigh(h, overlap)
    bound = energy < 0
    return 1 / np.sqrt(-2 * energy[bound]), coeff[:, bound].T @ basis


def outer_positive(u):
    return u * np.sign(u[np.argmax(np.abs(u))])


nu_s_all, u_s_all = model_states(0)
nu_p_all, u_p_all = model_states(1)
i_s = int(np.argmin(np.abs(nu_s_all - 20)))
nu_s, u_s = float(nu_s_all[i_s]), outer_positive(u_s_all[i_s])
print(f"Core model: strength {CORE_STRENGTH:.1f} hartree bohr, "
      f"decay {CORE_DECAY:.1f} /bohr; nu_s = {nu_s:.5f}")
for i_p in np.argsort(np.abs(nu_p_all - nu_s))[:2]:
    nu_p, u_p = float(nu_p_all[i_p]), outer_positive(u_p_all[i_p])
    full = np.sum(wg * u_s * rg * u_p)
    ref, sc, _, _ = compare(nu_s, 0, nu_p, 1)
    scale = mean_nu(nu_s, nu_p) ** 2
    assert abs(ref - full) / scale < 1e-3
    assert abs(sc - full) / scale < 2e-3
    print(f" nu_p = {nu_p:.5f}: R full {full:.3f}, Numerov {ref:.3f}, "
          f"Anger {sc:.3f} bohr")

# Dependence on n at fixed defects
D_S, D_P = 0.40, 0.05
print(f"Defects s {D_S:.2f}, p {D_P:.2f}; ns-n'p, n'-n = -2..1; R for n'=n")
errors = []
n_list = (10, 20, 40, 80)
for n in n_list:
    pairs = [(n - D_S, 0, n + k - D_P, 1) for k in (-2, -1, 0, 1)]
    errors.append(max(compare(*p)[2] for p in pairs))
    arith = max(abs(semiclassical(*p, arithmetic=True) - numerov_integral(*p))
                / mean_nu(p[0], p[2]) ** 2 for p in pairs)
    ref, sc, _, rel = compare(*pairs[2])
    print(f" n={n}: Numerov {ref:.3f}, Anger {sc:.3f} bohr, rel.err {rel:.1e};"
          f" max scaled err {errors[-1]:.1e}, arithm. mean {arith:.1e}")
for coarse, fine in zip(errors, errors[1:]):
    assert fine < coarse / 2
slope = -np.polyfit(np.log(n_list), np.log(errors), 1)[0]
print(f" Fitted power p in max scaled error ~ n^-p: {slope:.2f}")

# Dependence on l: hydrogenic states, then half-integer s at low l
print("Hydrogenic n=30 to 31, R in bohr (Numerov, Anger, scaled error):")
for l in (0, 1, 2, 5, 10, 20, 28):
    up = compare(30, l, 31, l + 1)
    down = compare(30, l + 1, 31, l)
    assert max(up[2], down[2]) < 2e-3
    print(f" {l}->{l+1}: {up[0]:.3f}, {up[1]:.3f}, {up[2]:.1e};  "
          f"{l+1}->{l}: {down[0]:.3f}, {down[1]:.3f}, {down[2]:.1e}")
print("nu=30 to 30.5, R in bohr (Numerov, Anger, scaled error):")
for l in (0, 1, 2, 3):
    row = compare(30, l, 30.5, l + 1)
    assert row[2] < 1e-2
    print(f" {l}->{l+1}: {row[0]:.3f}, {row[1]:.3f}, {row[2]:.1e}")

# Dependence on the difference of effective quantum numbers
print("nu=30, l=0->1, R in bohr (Numerov, Anger, scaled err, relative err):")
for s in (-2, -1.5, -1, -0.5, 0, 0.5, 1, 1.5, 2, 5, 10):
    row = compare(30, 0, 30 + s, 1)
    if abs(s) <= 2:
        assert row[2] < 1e-2
    print(f" s={s:+.1f}: {row[0]:.3f}, {row[1]:.3f}, {row[2]:.1e}, {row[3]:.1e}")

# Worked example: p-state part of the polarizability of a 30s state
N0 = 30
nu0 = N0 - D_S
base = numerov_integral(nu0, 0, N0 - D_P, 1)
moved = numerov_integral(nu0, 0, N0 - D_P, 1, r_cut=2.0)
cut_change = abs(moved / base - 1)
assert cut_change < 1e-3
print(f"30s-30p: relative change of R for a cut at 2 bohr: {cut_change:.1e}")
alpha = np.zeros(2)
for n in range(N0 - 5, N0 + 6):
    nu = n - D_P
    gap = 0.5 / nu0**2 - 0.5 / nu**2
    values = np.array(compare(nu0, 0, nu, 1)[:2])
    part = 2 / 3 * values**2 / gap
    alpha += part
    if abs(n - N0) <= 1:
        print(f" 30s-{n}p: gap {gap:.4e} hartree, R {values[0]:.3f} / "
              f"{values[1]:.3f} bohr, alpha part {part[1]:.4e} a.u.")
alpha_dev = abs(alpha[1] / alpha[0] - 1)
assert alpha_dev < 1e-2
unit = constants.value("atomic unit of electric polarizability")
mhz = alpha * unit / constants.h * 1e4 * 1e-6
print(f"alpha, n'=25..35: Numerov {alpha[0]:.5e}, Anger {alpha[1]:.5e} a.u.")
print(f"alpha: Numerov {mhz[0]:.4f}, Anger {mhz[1]:.4f} MHz/(V/cm)^2")
print(f"Relative difference of the two alpha values: {alpha_dev:.1e}")
print("OK")
```

Printed output:

```
Largest deviation, Anger quadrature vs mpmath: 5.1e-15
Largest deviation, D vs orbit integration: 9.5e-12
Largest relative deviation, Numerov vs hydrogen: 2.2e-09
Core model: strength 2.0 hartree bohr, decay 1.0 /bohr; nu_s = 20.39333
 nu_p = 20.64768: R full 590.944, Numerov 590.942, Anger 590.935 bohr
 nu_p = 19.64765: R full 278.650, Numerov 278.649, Anger 278.680 bohr
Defects s 0.40, p 0.05; ns-n'p, n'-n = -2..1; R for n'=n
 n=10: Numerov 127.109, Anger 127.117 bohr, rel.err 6.7e-05; max scaled err 4.6e-04, arithm. mean 3.1e-03
 n=20: Numerov 514.314, Anger 514.324 bohr, rel.err 2.0e-05; max scaled err 9.2e-05, arithm. mean 6.6e-04
 n=40: Numerov 2066.975, Anger 2066.986 bohr, rel.err 5.2e-06; max scaled err 2.1e-05, arithm. mean 1.5e-04
 n=80: Numerov 8285.312, Anger 8285.323 bohr, rel.err 1.3e-06; max scaled err 4.9e-06, arithm. mean 3.7e-05
 Fitted power p in max scaled error ~ n^-p: 2.19
Hydrogenic n=30 to 31, R in bohr (Numerov, Anger, scaled error):
 0->1: 315.863, 315.901, 4.0e-05;  1->0: 289.027, 289.062, 3.9e-05
 1->2: 329.781, 329.819, 4.2e-05;  2->1: 276.085, 276.120, 3.8e-05
 2->3: 344.046, 344.086, 4.3e-05;  3->2: 263.446, 263.480, 3.7e-05
 5->6: 389.055, 389.099, 4.8e-05;  6->5: 227.242, 227.276, 3.6e-05
 10->11: 472.234, 472.288, 5.8e-05;  11->10: 172.028, 172.064, 3.9e-05
 20->21: 676.013, 676.097, 9.1e-05;  21->20: 76.892, 76.967, 8.1e-05
 28->29: 885.063, 885.185, 1.3e-04;  29->28: 10.869, 11.488, 6.7e-04
nu=30 to 30.5, R in bohr (Numerov, Anger, scaled error):
 0->1: 1026.659, 1026.668, 1.0e-05
 1->2: 1040.471, 1040.456, 1.7e-05
 2->3: 1053.479, 1053.421, 6.4e-05
 3->4: 1065.674, 1065.550, 1.4e-04
nu=30, l=0->1, R in bohr (Numerov, Anger, scaled err, relative err):
 s=-2.0: -88.860, -88.889, 3.4e-05, 3.2e-04
 s=-1.5: -123.973, -123.972, 1.0e-06, 7.2e-06
 s=-1.0: 269.958, 269.994, 4.1e-05, 1.3e-04
 s=-0.5: 963.717, 963.731, 1.6e-05, 1.5e-05
 s=+0.0: 1349.250, 1349.250, 6.2e-10, 4.2e-10
 s=+0.5: 1026.659, 1026.668, 1.0e-05, 9.3e-06
 s=+1.0: 315.863, 315.901, 4.0e-05, 1.2e-04
 s=+1.5: -135.558, -135.551, 7.8e-06, 5.4e-05
 s=+2.0: -112.862, -112.892, 3.1e-05, 2.7e-04
 s=+5.0: 28.860, 28.882, 2.1e-05, 7.6e-04
 s=+10.0: -10.647, -10.664, 1.4e-05, 1.6e-03
30s-30p: relative change of R for a cut at 2 bohr: 2.0e-05
 30s-29p: gap -2.5914e-05 hartree, R 736.112 / 736.145 bohr, alpha part -1.3941e+10 a.u.
 30s-30p: gap 1.3260e-05 hartree, R 1160.936 / 1160.947 bohr, alpha part 6.7763e+10 a.u.
 30s-31p: gap 4.8698e-05 hartree, R -52.125 / -52.105 bohr, alpha part 3.7167e+07 a.u.
alpha, n'=25..35: Numerov 5.36328e+10, Anger 5.36327e+10 a.u.
alpha: Numerov 13.3455, Anger 13.3455 MHz/(V/cm)^2
Relative difference of the two alpha values: 1.7e-06
OK
```
